# The potential step across a layer of perpendicular dipoles: verification in Python

```python
"""
Result under test: a wide layer of N perpendicular dipoles per area, each of
moment mu, raises the potential across it by
    step = 4 pi N mu   (Hartree atomic units)  =  N mu / eps0   (SI).
Symbols: N = dipoles per area, mu = moment of one dipole (positive end at +z),
a = spacing of a square lattice with one dipole per cell, d = separation of
the two charges +q and -q that form a dipole, R = radius of a circular patch,
z = height above the mid-plane of the layer.
Independent roads: a finite-difference Poisson solution for smeared layers,
and explicit Coulomb sums over point charges.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded

bohr = const.physical_constants["Bohr radius"][0]
hartree_volt = const.physical_constants["Hartree energy in eV"][0]

# Inputs in SI and in atomic units
density_si = 1e14 / 1e-4                 # per square metre
debye_si = 1e-21 / const.c               # coulomb metre
N = density_si * bohr**2
mu = debye_si / (const.e * bohr)
a = 1 / np.sqrt(N)
d = 2.0
q = mu / d

step = 4 * np.pi * N * mu
step_volt = step * hartree_volt
step_si = density_si * debye_si / const.epsilon_0
assert abs(step_volt / step_si - 1) < 1e-8
assert abs(step_volt - 0.38) < 0.005


def poisson_step(separation, width_plus, width_minus):
    """Potential step of two smeared opposite sheets, by finite differences."""
    grid = np.linspace(-30, 30, 6001)
    h = grid[1] - grid[0]

    def gaussian(center, width):
        norm = width * np.sqrt(2 * np.pi)
        return np.exp(-0.5 * ((grid - center) / width)**2) / norm

    rho = N * mu / separation * (gaussian(separation / 2, width_plus)
                                 - gaussian(-separation / 2, width_minus))
    bands = np.zeros((3, grid.size))
    bands[0, 2:] = 1
    bands[1, 1:-1] = -2
    bands[2, :-2] = 1
    bands[1, 0] = 1                      # potential zero far below
    bands[1, -1] = 1                     # field zero far above
    bands[2, -2] = -1
    rhs = -4 * np.pi * rho * h**2
    rhs[0] = rhs[-1] = 0
    phi = solve_banded((1, 1), bands, rhs)
    return phi[-1] - phi[0]


shapes = [(2.0, 1.0, 1.0), (2.0, 0.5, 2.0), (5.0, 1.5, 0.7)]
poisson_steps = [poisson_step(*shape) for shape in shapes]
for value in poisson_steps:
    assert abs(value / step - 1) < 1e-6


def make_patch(radius_cells):
    """Lattice sites inside a circle centred on one dipole."""
    index = np.arange(-radius_cells, radius_cells + 1)
    ix, iy = np.meshgrid(index, index)
    inside = ix**2 + iy**2 <= radius_cells**2
    return a * ix[inside], a * iy[inside]


def coulomb_potential(patch, shift, z):
    """Coulomb sum at lateral position (shift, shift) and height z."""
    lateral2 = (patch[0] - shift)**2 + (patch[1] - shift)**2
    positive = q / np.sqrt(lateral2 + (z - d / 2)**2)
    negative = q / np.sqrt(lateral2 + (z + d / 2)**2)
    return np.sum(positive - negative)


def coulomb_step(patch, shift, z):
    return (coulomb_potential(patch, shift, z)
            - coulomb_potential(patch, shift, -z))


def patch_fraction(radius_cells, height_cells):
    """Derived fraction of the full step on the axis of a finite patch."""
    return 1 - height_cells / np.hypot(radius_cells, height_cells)


# Finite patches: approach to the full step at height 2a
patch_sums = {}
for radius in (150, 600):
    patch = make_patch(radius)
    patch_sums[radius] = coulomb_step(patch, 0.0, 2 * a)
    predicted = step * patch_fraction(radius, 2)
    assert abs(patch_sums[radius] / predicted - 1) < 5e-5
assert abs(patch_sums[600] / step - 1) < 0.004

# A patch whose radius equals the height loses most of the step
small_fraction = coulomb_step(make_patch(20), 0.0, 20 * a) / step
assert abs(small_fraction / patch_fraction(20, 20) - 1) < 0.01

# Each side carries half of the step, with opposite signs
large_patch = make_patch(600)
phi_above = coulomb_potential(large_patch, 0.0, 2 * a)
phi_below = coulomb_potential(large_patch, 0.0, -2 * a)
assert abs(phi_above / (step / 2) - 1) < 0.004
assert abs(phi_below / (-step / 2) - 1) < 0.004

# Lateral variation and its decay with height
heights = (0.5, 1.0, 2.0)
over_dipole = [coulomb_step(large_patch, 0.0, t * a) for t in heights]
over_center = [coulomb_step(large_patch, a / 2, t * a) for t in heights]
variation = np.array(over_dipole) - np.array(over_center)
decay = variation[2] / variation[1]
assert abs(decay / np.exp(-2 * np.pi) - 1) < 0.02
assert variation[0] / step > 0.1 and variation[2] / step < 1e-4

# Energy of an electron (charge -1) above the layer minus that below it
electron_change = -1 * (phi_above - phi_below)
work_function_change = -step_volt
assert abs(electron_change * hartree_volt / work_function_change - 1) < 0.004

print(f"dipole density N: {N:.6e} bohr^-2")
print(f"one debye mu: {mu:.6f} e bohr")
print(f"one debye in SI: {debye_si:.5e} C m")
print(f"dipole density in SI: {density_si:.3e} m^-2")
print(f"dipole moment per area N mu: {N * mu:.6e} e/bohr")
print(f"lattice spacing a: {a:.4f} bohr")
print(f"charge separation d: {d:.1f} bohr")
print(f"charge q of each end: {q:.6f} e")
print(f"sheet charge density N q: {N * q:.6e} e/bohr^2")
print(f"field magnitude between sheets: {4*np.pi*N*q:.6e} hartree/(e bohr)")
print(f"step 4 pi N mu: {step:.6e} hartree/e")
print(f"step converted to volts: {step_volt:.5f} V")
print(f"step from N mu / eps0: {step_si:.5f} V")
print(f"half step on each side: {step_volt / 2:.5f} V")
print(f"work function change, positive end outward: "
      f"{work_function_change:.5f} eV")
for shape, value in zip(shapes, poisson_steps):
    print(f"Poisson step, separation {shape[0]}, widths {shape[1]} and "
          f"{shape[2]} bohr: {value * hartree_volt:.5f} V")
for radius, value in patch_sums.items():
    print(f"Coulomb sum, R = {radius} a, z = 2 a: "
          f"{value * hartree_volt:.5f} V; patch formula: "
          f"{step_volt * patch_fraction(radius, 2):.5f} V")
print(f"fraction of step, R = z = 20 a, Coulomb sum: {small_fraction:.4f}")
print(f"fraction of step, R = z, patch formula: {patch_fraction(20, 20):.4f}")
for t, top, center in zip(heights, over_dipole, over_center):
    print(f"R = 600 a, z = {t} a: over dipole {top * hartree_volt:.5f} V, "
          f"over cell centre {center * hartree_volt:.5f} V")
print(f"variation at 2 a divided by that at a, from sums: {decay:.6f}")
print(f"exp(-2 pi): {np.exp(-2 * np.pi):.6f}")
print("finished without a failed check")
```

It prints:

```
dipole density N: 2.800285e-03 bohr^-2
one debye mu: 0.393430 e bohr
one debye in SI: 3.33564e-30 C m
dipole density in SI: 1.000e+18 m^-2
dipole moment per area N mu: 1.101717e-03 e/bohr
lattice spacing a: 18.8973 bohr
charge separation d: 2.0 bohr
charge q of each end: 0.196715 e
sheet charge density N q: 5.508585e-04 e/bohr^2
field magnitude between sheets: 6.922292e-03 hartree/(e bohr)
step 4 pi N mu: 1.384458e-02 hartree/e
step converted to volts: 0.37673 V
step from N mu / eps0: 0.37673 V
half step on each side: 0.18837 V
work function change, positive end outward: -0.37673 eV
Poisson step, separation 2.0, widths 1.0 and 1.0 bohr: 0.37673 V
Poisson step, separation 2.0, widths 0.5 and 2.0 bohr: 0.37673 V
Poisson step, separation 5.0, widths 1.5 and 0.7 bohr: 0.37673 V
Coulomb sum, R = 150 a, z = 2 a: 0.37171 V; patch formula: 0.37171 V
Coulomb sum, R = 600 a, z = 2 a: 0.37548 V; patch formula: 0.37547 V
fraction of step, R = z = 20 a, Coulomb sum: 0.2929
fraction of step, R = z, patch formula: 0.2929
R = 600 a, z = 0.5 a: over dipole 0.46772 V, over cell centre 0.32880 V
R = 600 a, z = 1.0 a: over dipole 0.37919 V, over cell centre 0.37346 V
R = 600 a, z = 2.0 a: over dipole 0.37548 V, over cell centre 0.37547 V
variation at 2 a divided by that at a, from sums: 0.001866
exp(-2 pi): 0.001867
finished without a failed check
```
